# Notes: one vertex of two-level square ice, solved completely

## What I want to show

Four Ising dipoles around one vertex have 16 states. Their energies depend on two couplings, and six of the states follow the ice rule "two in, two out". I want the height offset at which these six have the same energy. I then want to know how much of this carries over to a lattice.

The setting is a two-level array of permalloy islands. I replace it by a model with these premises:

- Each island is a point dipole of moment $m$ that points one way or the other along its in-plane axis.
- The horizontal islands lie along $x$ on one level. The vertical islands lie along $y$ on a second level, higher by $h$.
- Seen from above, the vertices form a square lattice of spacing $a$, and each island is centred halfway between two neighbouring vertices. The centres of two collinear neighbours are therefore $a$ apart.

For numbers I use an assumed spacing $a=$ 240 nm and an assumed moment $m=$ 5 × 10⁻¹⁷ A m². All energies in meV below belong to this model.

## Signs first

I describe an island by $s=+1$ if its moment points towards the vertex and $s=-1$ if it points away. The four islands are left, right, bottom and top: $s_L,s_R,s_B,s_T$.

Two dipoles separated by $\mathbf r$ have the energy

$$
U=\frac{\mu_0}{4\pi}\left[\frac{\mathbf m_1\cdot\mathbf m_2}{r^3}-\frac{3(\mathbf m_1\cdot\mathbf r)(\mathbf m_2\cdot\mathbf r)}{r^5}\right],\qquad D\equiv\frac{\mu_0m^2}{4\pi}.
$$

**Collinear pair.** The left moment is $s_L m\hat x$ and the right one is $-s_R m\hat x$, because "in" means opposite directions on opposite sides. With $\mathbf r=a\hat x$ the bracket gives $-1+3=2$ times $m^2s_Ls_R/a^3$, so

$$
U=J_2\,s_Ls_R,\qquad J_2=\frac{2D}{a^3}.
$$

The bottom and top islands give the same coupling. Both members of a collinear pair sit on one level, so $J_2$ does not depend on $h$.

**Perpendicular pair.** The left moment is $s_Lm\hat x$ and the bottom moment is $s_Bm\hat y$. Their scalar product vanishes. The separation is $\mathbf r=(a/2,-a/2,h)$, so the second term has the product $-s_Ls_Bm^2a^2/4$ and the energy is positive for two "in" moments:

$$
U=J_1\,s_Ls_B,\qquad J_1(h)=\frac{3Da^2}{4\,(a^2/2+h^2)^{5/2}}.
$$

Reflection in the $x$ and $y$ axes gives the same $J_1$ for the other three perpendicular pairs.

Both couplings are positive: two moments that both point in, or both point out, cost energy. For the model, $J_2=$ 226 meV, and at zero offset $J_1=$ 479 meV. The flat ratio is $J_1/J_2=3/\sqrt2=$ 2.12, so the flat vertex is not at the degenerate point.

## The sixteen states

Four islands form six pairs: four perpendicular and two collinear. All six are in

$$
E=J_1(s_L+s_R)(s_B+s_T)+J_2(s_Ls_R+s_Bs_T).
$$

No pair of the four-dipole model has been dropped. The energy is already diagonal in the $s$ variables, so I can sort the states by whether each collinear pair has equal or opposite $s$.

- **Type I.** Both pairs have equal $s$, with opposite signs for the two pairs. Then $(s_L+s_R)(s_B+s_T)=-4$ and the collinear sum is $+2$. There are 2 such states.
- **Type II.** Both pairs have opposite $s$. The perpendicular product is zero and the collinear sum is $-2$. Each pair offers two choices, which makes 4 states.
- **Type III.** One pair has equal $s$ and the other has opposite $s$. Both contributions vanish. I choose which pair is equal, its sign, and the orientation of the other pair: $2\times2\times2=8$ states.
- **Type IV.** All four $s$ are equal. The perpendicular product is $+4$ and the collinear sum is $+2$. There are 2 such states.

The count $2+4+8+2=16$ closes. The energies are

$$
E_{\rm I}=-4J_1+2J_2,\quad E_{\rm II}=-2J_2,\quad E_{\rm III}=0,\quad E_{\rm IV}=4J_1+2J_2.
$$

Types I and II together are the six ice states. Type III has three moments in and one out, or the reverse. Type IV has all in or all out.

## Where the six become one level

Setting $E_{\rm I}=E_{\rm II}$ gives $-4J_1+2J_2=-2J_2$, hence $J_1=J_2$.

I find the reason easier to see after rewriting the energy. Let $Q=s_L+s_R+s_B+s_T$. Since $s^2=1$, the sum over all six pair products is $(Q^2-4)/2$, and therefore

$$
E=\frac{J_1}{2}(Q^2-4)+(J_2-J_1)(s_Ls_R+s_Bs_T).
$$

The first term depends on the state through $Q$ alone. The second term distinguishes type I from type II, and it disappears at $J_1=J_2\equiv J$. What remains is $-2J$ for the six states with $Q=0$, then $0$ for $Q=\pm2$, and $6J$ for $Q=\pm4$.

Now the geometry. With $\eta=h/a$, the condition $J_1=J_2$ reads

$$
\frac{3}{4(1/2+\eta^2)^{5/2}}=2
\quad\Longrightarrow\quad
\eta^*=\sqrt{\left(\tfrac38\right)^{2/5}-\tfrac12}.
$$

This is $\eta^*=$ 0.4189. As $h$ grows from zero, $J_1$ falls monotonically from $3J_2/\sqrt2$ towards zero while $J_2$ stays fixed. There is thus one crossing for $h\ge0$. Below it type I is the lowest level, and above it type II is.

In the model the crossing is at $h^*=\eta^*a=$ 100.5 nm. The value of $m$ does not matter for $h^*$, because $D$ cancels in the ratio.

## Energies at four offsets

All entries are in meV. The second offset is a chosen round value next to $h^*$, and the last is a chosen value well above it.

| Type | States | $h=0$ | $h=$ 100 nm | $h=h^*$ | $h=$ 180 nm |
|---|---|---|---|---|---|
| I | 2 | -1464.0 | -457.8 | -451.5 | 160.5 |
| II | 4 | -451.5 | -451.5 | -451.5 | -451.5 |
| III | 8 | 0 | 0 | 0 | 0 |
| IV | 2 | 2367.0 | 1360.8 | 1354.5 | 742.5 |

The last column shows a second crossing. Type I has risen above type III, so the six ice states are no longer the six lowest. This happens when $E_{\rm I}=0$, that is $J_1=J_2/2$, or

$$
\eta_c=\sqrt{\left(\tfrac34\right)^{2/5}-\tfrac12}.
$$

The value is $\eta_c=$ 0.6255, which is 150 nm in the model. The ice rule selects the lowest six states for $h<\eta_ca$, and these six are degenerate at $h^*$ inside that range.

## How accurately must the offset be set?

The splitting is $\Delta=E_{\rm I}-E_{\rm II}=4(J_2-J_1)$. From the formula for $J_1$,

$$
\frac{dJ_1}{dh}=-\frac{5h\,J_1}{a^2/2+h^2},
\qquad
\left.\frac{d\Delta}{dh}\right|_{h^*}=\frac{20\,h^*J_2}{a^2/2+h^{*2}}.
$$

For the model the slope is 11.7 meV per nm. An offset of 100 nm misses $h^*$ by 0.537 nm on the low side. The linear estimate is then $\Delta=$ −6.26 meV, and the full formula gives −6.28 meV. The negative sign says that type I is still slightly lower.

I can also keep the offset and change the lattice. At $h=$ 100 nm the degeneracy condition is met for $a=h/\eta^*=$ 238.7 nm.

To turn the splitting into populations I suppose that the single vertex is in thermal equilibrium at 300 K. The Boltzmann weights give

$$
\frac{P_{\rm I}}{P_{\rm II}}=\frac{2}{4}\,e^{-\Delta/k_BT}.
$$

At $h^*$ this is the counting ratio 1/2. At 100 nm it is 0.637, and for the flat vertex it is 5.12 × 10¹⁶. The population of type III relative to all ice states at $h^*$ is $(8/6)\,e^{-2J/k_BT}=$ 3.47 × 10⁻⁸.

## From one vertex to the lattice

The general vertex statement concerns an array whose energy is a sum over vertices:

$$
E_{\rm array}=\sum_v E_v .
$$

This sum keeps the perpendicular and collinear pairs that meet at a vertex. Each such pair meets at one vertex of an open array, so none is counted twice. I consider a rectangular block of complete vertices, including the islands that stick out at its edge.

The array energy cannot be lower than the number of vertices times the lowest vertex energy. My four-island result then gives three cases.

1. **$J_1>J_2$.** Every vertex can be type I. Once one vertex is chosen, the shared island fixes the type I state of its neighbour, and so on through the block. "Horizontal in, vertical out" alternates with its reverse, which fits the two sublattices of the square lattice. There are 2 ground states.
2. **$J_1<J_2$.** Every vertex can be type II. Each straight line of islands then points one way from end to end, and each line chooses its direction independently. With $n$ rows and $p$ columns there are $2^{n+p}$ ground states.
3. **$J_1=J_2=J$.** The energy is $\frac J2\sum_v(Q_v^2-4)$. Every configuration with $Q_v=0$ at all vertices is a ground state. At least one exists: all horizontal moments to the right, all vertical moments up.

The smallest check has two neighbouring vertices and seven islands. The shared island has two orientations, and for each orientation either vertex has three ice states: one of type I and two of type II. That gives $2\times3\times3=18$ ice configurations. They split into 2 with both vertices of type I, 8 mixed ones, and 8 with both of type II. The first number agrees with case 1, and the last is $2^{1+2}$ from case 2. At $J_1=J_2$ all 18 have energy $-4J$.

## What a reversed string of islands costs

The same vertex energies tell me what happens when I reverse islands in a ground state. Reversing one interior island changes $Q$ at its two end vertices from $0$ to $+2$ and $-2$. I can then reverse a further island at one of these vertices so that its $Q$ returns to zero and the defect moves on. I take a path that visits $k$ intermediate vertices once each and ends at two different vertices.

In a type I background the two reversed islands at an intermediate vertex must be one that pointed in and one that pointed out. These are perpendicular to each other, so the vertex becomes type II. Each end becomes type III. The total cost is

$$
\delta E=(8J_1-4J_2)+4k(J_1-J_2).
$$

The second part grows with the length of the path. Per intermediate vertex it is 1010 meV in the flat model and 6.28 meV at $h=$ 100 nm. At $J_1=J_2$ it vanishes, and the cost is $4J=$ 903 meV for any $k$. At that point the background may be any ice state, because $E_v$ depends on $Q_v$ alone.

## The pairs that the vertex sum leaves out

The four-island vertex has no further pairs, but the seven-island cluster does. The top islands of the two vertices lie side by side at distance $a$, and so do the two bottom islands. For side-by-side moments the term with $\mathbf m\cdot\mathbf r$ vanishes, and the coupling is $+D/a^3=J_2/2$. Let $t_1,b_1$ and $t_2,b_2$ be the $s$ values of the top and bottom islands at the two vertices. The added energy is

$$
E_{\rm side}=\frac{J_2}{2}(t_1t_2+b_1b_2).
$$

I add these two pairs and still omit the other seven pairs between the vertices.

- If both vertices are type I, the shared island points into one and out of the other. Hence $t_1=b_1=-t_2=-b_2$ and $E_{\rm side}=-J_2$, for 2 states.
- If one is type I and the other type II, the two products cancel: $E_{\rm side}=0$, for 8 states.
- If both are type II, then $b_1=-t_1$ and $b_2=-t_2$, so $E_{\rm side}=J_2t_1t_2$. This gives $+J_2$ for 4 states and $-J_2$ for 4 states.

At $J_1=J_2$ the 18-fold level therefore splits into groups of 6, 8 and 4, spaced by $J_2=$ 226 meV. A different $h$ cannot repair this within the enlarged cluster. The eight states with two type II vertices are split by $2J_2$, and neither their vertex energies nor $E_{\rm side}$ contain $J_1$.

So my conclusion has two parts. For four point dipoles at one vertex, $h=\eta^*a$ makes the six ice states degenerate with every pair included. For a lattice, the same offset makes all ice configurations degenerate under the premise that the energy is the sum of vertex energies.